# Following Paschen-Back Levels and Line Strengths Through Intermediate Fields

Take a $^3P$ term with spin-orbit constant $A=2\ \mathrm{cm^{-1}}$ and follow its state $J=2$, $M=0$ from zero field to 40 T. The squared overlaps of the zero-field state with the three $M=0$ states at 40 T, in order of rising energy, are 0.109, 0.637 and 0.254. The best match is the middle level. Yet if the field is raised in small steps, the state arrives in the top level, with which it shares a quarter of its weight. A $3\times3$ matrix explains this, and shows how to label levels correctly and compute line strengths as the field varies, as long as each term can be treated on its own.

## The matrix by hand

For one term with fixed $L$ and $S$, let

$$H=A\,\mathbf L\cdot\mathbf S+\mu_B B\,(g_LL_z+g_SS_z),\qquad B\ge 0,$$

with angular momenta in units of $\hbar$, $g_L=1$ and $g_S=2.002319$. The Zeeman energy is positive for positive projections because the electron's magnetic moment points against its angular momentum. The model omits the diamagnetic term, mixing with other terms, spin-spin coupling and hyperfine structure.

With $L_\pm=L_x\pm iL_y$ and likewise for $S$,

$$L_+S_-=L_xS_x+L_yS_y+i(L_yS_x-L_xS_y).$$

$L_-S_+$ has the opposite imaginary part. Adding the two gives

$$\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+).$$

Each ladder product raises one projection and lowers the other, so $M=m_L+m_S$ is conserved, and each $M$ has its own block.

For $^3P$ and $M=0$ the basis states have $m_S=-1,0,1$ and $m_L=1,0,-1$. The product $Am_Lm_S$ is $-A,0,-A$. Since $m_L=-m_S$, the Zeeman energy is $bm_S$, where

$$b=(g_S-g_L)\mu_BB.$$

Each ladder operator contributes $\sqrt2$, so neighbouring states are coupled by $(A/2)\sqrt2\sqrt2=A$. Hence

$$H_0=\begin{pmatrix}-A-b&A&0\\A&0&A\\0&A&-A+b\end{pmatrix}.$$

At 5 T, $b=1.002319\times0.466864\times5=2.3397\ \mathrm{cm^{-1}}$. The diagonal is therefore $-4.3397,\ 0,\ 0.3397\ \mathrm{cm^{-1}}$.

### Zero field

At $b=0$ the vector $(1,0,-1)/\sqrt2$ has energy $-A$. The other two eigenvectors are symmetric. Write them as $(1,y,1)$ and put $E=A\epsilon$. The first two rows give

$$-1+y=\epsilon,\qquad 2=\epsilon y.$$

Thus $\epsilon(\epsilon+1)=2$, so $\epsilon=1$ with $y=2$, or $\epsilon=-2$ with $y=-1$.

To attach $J$, square $\mathbf J=\mathbf L+\mathbf S$ and solve for the product:

$$E_J=\frac A2\,[J(J+1)-L(L+1)-S(S+1)].$$

For $^3P$ this gives $-2A,-A,A$ for $J=0,1,2$. The state $J=2$ is therefore $(1,2,1)/\sqrt6$, with spin weights $1/6,2/3,1/6$. Most of it has $m_S=0$.

### High field

When $b\gg |A|$, the diagonal terms $-b,0,b$ dominate, and the levels in rising order have $m_S=-1,0,1$. The middle one has nearly pure $m_S=0$. That is why a direct comparison of zero field with 40 T matches it to $J=2$.

The levels cannot, however, change order on the way. Write an eigenvector as $(c_1,c_2,c_3)$. The first two rows of $H_0c=Ec$ give

$$c_2=\frac{E+A+b}{A}c_1,\qquad c_3=\frac{E}{A}c_2-c_1.$$

The first component fixes the rest. If two independent eigenvectors had the same energy, some nonzero combination of them would have $c_1=0$. It would still be an eigenvector, but the recursion would make all its components vanish. This contradiction excludes a crossing within the block. The top level at zero field, $J=2$, remains on top and becomes $m_S=1$.

Its computed weights show the change of character:

| $B$ (T) | $m_S=-1$ | $m_S=0$ | $m_S=1$ |
|---|---|---|---|
| 0 | 0.167 | 0.667 | 0.167 |
| 5 | 0.044 | 0.508 | 0.449 |
| 40 | 0.000 | 0.014 | 0.986 |

### The avoided crossing

The diagonal elements of $m_S=0$ and $m_S=1$ meet when $b=A$, at 4.27 T. If these two states were alone, their gap would be

$$\sqrt{(b-A)^2+4A^2},$$

with a minimum of $2A=4\ \mathrm{cm^{-1}}$ at that field. In the full block the least gap between the upper two levels is $3.71\ \mathrm{cm^{-1}}$, at 4.90 T. The difference comes from the third state, the one ingredient left out of the two-state estimate. This is a broad avoided crossing: its gap is comparable with the spin-orbit splitting.

## How small must a field step be?

Overlap tracking compares old eigenvectors with new ones and pairs those most alike. It needs a step small enough for that pairing to be safe.

Let $H v_i=E_iv_i$ before the step and $(H+D)w_k=E'_kw_k$ after it, with both sets ordered by energy. A multiple of the identity moves all energies together and leaves the eigenvectors alone, so it can be dropped from $D$. What remains in a block is $\delta b\,(m_S-\bar m)$, where $\bar m$ is the midpoint of the spin range. Its largest magnitude is

$$x=\delta b\,\frac{m_S^{\max}-m_S^{\min}}2.$$

Take the matrix element of $D=(H+D)-H$ between $w_k$ and $v_i$:

$$(E'_k-E_i)\langle w_k|v_i\rangle=\langle w_k|D|v_i\rangle.$$

The expectation value of $D$ lies between $-x$ and $x$. By the min-max principle, the $k$th eigenvalue is the smallest possible maximum of the energy expectation value over a $k$-dimensional subspace. It therefore moves by at most $x$. If $g$ is the least gap in the block before the step and $x<g$, then $|E'_k-E_i|\ge g-x$ for $k\ne i$. The weight lost from the correct partner obeys

$$\sum_{k\ne i}|\langle w_k|v_i\rangle|^2\le\frac{\sum_k|\langle w_k|D|v_i\rangle|^2}{(g-x)^2}\le\left(\frac{x}{g-x}\right)^2.$$

The last inequality holds because the numerator is the squared length of $Dv_i$, at most $x^2$.

Choose $x=0.4g$. The loss is at most $(0.4/0.6)^2=4/9$, so the correct squared overlap is at least $5/9$. Squared overlaps of one state with a complete orthonormal set sum to one. No other partner can then exceed one half, and no two old states can claim the same new one. The pairing is unique and preserves energy order.

For the $^3P$ block at zero field, $g=2\ \mathrm{cm^{-1}}$ and half the spin range is 1. The first safe step has $\delta b=0.8\ \mathrm{cm^{-1}}$, or

$$\delta B=\frac{0.8}{1.002319\times0.466864}=1.71\ \mathrm{T}.$$

A single step to 40 T has $x=18.7\ \mathrm{cm^{-1}}$, far outside the condition. Safe tracking takes 9 steps, and its smallest squared overlap is 0.903.

## Line strengths by hand

Let the upper term be $^3D$, with $A'=0.5\ \mathrm{cm^{-1}}$, 20000 $\mathrm{cm^{-1}}$ above $^3P$ before either term is split. These are round model parameters. For $M'=0$ the upper block also has $m_S=-1,0,1$. Its diagonal is $-A'-b,0,-A'+b$. Its coupling is

$$\frac{A'}2\sqrt2\sqrt6=\sqrt3A'=0.866\ \mathrm{cm^{-1}}.$$

The electric dipole acts on position and leaves $m_S$ unchanged. For light polarized along the field, the angular factor is $\cos\theta$. Take the two terms to differ in one electron, $p$ in the lower and $d$ in the upper, with the other unpaired electron in an $s$ orbital. The orbital states then behave as one-electron spherical harmonics. For other configurations the Wigner-Eckart theorem used below gives the same ratio of elements, with $R$ the reduced element. With the usual spherical harmonics,

$$\cos\theta\,Y_{1,\pm1}=\frac1{\sqrt5}Y_{2,\pm1},\qquad
\cos\theta\,Y_{10}=\frac2{\sqrt{15}}Y_{20}+\frac1{\sqrt3}Y_{00}.$$

These follow from $Y_{1,\pm1}\propto\sqrt3\sin\theta$ and $Y_{2,\pm1}\propto\sqrt{15}\sin\theta\cos\theta$ with equal prefactors, and from writing $\cos^2\theta=\frac13(3\cos^2\theta-1)+\frac13$. Let $R$ be $\sqrt2$ times the common radial dipole factor. The elements into the $D$ term are then

$$d_1=\frac R{\sqrt{10}}=0.3162R,\qquad d_0=R\sqrt{\frac2{15}}=0.3651R$$

for $|m_L|=1$ and $m_L=0$. Strengths below are in units of $R^2$.

At 5 T the lower state tracked from $J=0$ is $(0.9045,-0.4013,0.1442)$. The upper state from $J'=2$ is $(0.2785,0.8778,-0.3899)$. The transition amplitude is a coherent sum over spin:

$$\begin{aligned}
\frac aR={}&0.2785(0.3162)(0.9045)+0.8778(0.3651)(-0.4013)\\
&+(-0.3899)(0.3162)(0.1442)\\
={}&0.0797-0.1286-0.0178=-0.0667.
\end{aligned}$$

The strength is $a^2/R^2=0.00445$. Adding the squares of the three contributions would give about 0.023 instead. The signs within each eigenvector therefore matter; an overall sign does not.

The lines from $J=0$, $M=0$ to $M'=0$ change as follows:

| $B$ (T) | to $J'=1$ | to $J'=2$ |
|---|---|---|
| 0 | 0.1111 | 0.0000 |
| 2 | 0.1045 | 0.0046 |
| 5 | 0.1009 | 0.0045 |
| 10 | 0.0998 | 0.0028 |
| 40 | 0.0999 | 0.0004 |

For $B>0$, $J$ and $J'$ name the zero-field origins of these $M=0$ levels and are no longer good quantum numbers. A stretched state, with $|M|=L+S$, is alone in its block and keeps its $J$ at every field.

### The line forbidden at both ends

At zero field the dipole is a vector under rotations generated by $\mathbf J$. Acting on $J=0$, it produces $J'=1$ and cannot reach $J'=2$. At high field the two tracked states have $m_S=-1$ and $m_S=0$, and the dipole cannot change spin. Between these limits both states are mixed, and the line appears. On a grid of 0.05 T its largest strength is 0.0050, at 2.95 T.

At small $B$ the Zeeman term mixes the zero-field states by amounts linear in $B$. The transition amplitude starts at that order, so its square starts as $B^2$. Doubling the field from 0.01 to 0.02 T multiplies the computed strength by 3.999.

At high field, treat the spin-orbit coupling to first order. The lower state is dominated by $m_S=-1$. Its admixture of $m_S=0$ is the coupling divided by the energy difference, $A/(-b)$. The upper state is dominated by $m_S=0$, with admixture $\sqrt3A'/b$ of $m_S=-1$. The lower component with $m_S=1$ is of second order and does not enter here. Thus

$$a\simeq\frac{-Ad_0+\sqrt3A'd_1}{b},\qquad
a^2\simeq\frac{R^2}{b^2}\left(\sqrt{\frac2{15}}A-\sqrt{\frac3{10}}A'\right)^2.$$

The numerator is $0.208R^2\ \mathrm{cm^{-2}}$. At 40 T, where $b=18.7\ \mathrm{cm^{-1}}$, the law gives $0.00059R^2$. This is about 38% above the matrix result of $0.00043R^2$. The energy differences are really $b+A$ and $b+A'$, so the next order multiplies the two terms of $a$ by $1-A/b$ and $1-A'/b$. With $A/b\approx0.11$, and with the two terms partly cancelling, this lowers the estimate to $0.000425R^2$, close to the matrix value $0.000432R^2$. If $A'=2A/3$, this leading term vanishes and a higher order is needed.

### The line allowed at both ends

The line to $J'=1$ starts at $1/9$ and tends to $d_1^2/R^2=1/10$, but it passes below the final value. To see why, keep terms through $b^{-2}$. Both states are mainly $m_S=-1$, with $m_S=0$ admixtures $-A/b$ and $-\sqrt3A'/b$. Normalization reduces each main component by half the square of its admixture, so

$$a\simeq d_1\left(1-\frac{A^2+3A'^2}{2b^2}\right)+d_0\frac{\sqrt3AA'}{b^2}.$$

Squaring, and using $d_1^2=R^2/10$ and $2\sqrt3d_0d_1=2R^2/5$, gives

$$\frac{a^2}{R^2}\simeq\frac1{10}-\frac{A^2-4AA'+3A'^2}{10b^2}
=\frac1{10}-\frac{(A-A')(A-3A')}{10b^2}.$$

Here $A-A'=1.5\ \mathrm{cm^{-1}}$ and $A-3A'=0.5\ \mathrm{cm^{-1}}$. The correction is negative, so the limit is approached from below. The law sets in slowly: at 40 T it puts the strength $0.00021$ below $1/10$, while the matrix gives $0.00013$.

The position of this line is the term separation plus the difference of the two level energies. At 5 T it is

$$20000-3.0946+5.2270=20002.132\ \mathrm{cm^{-1}}.$$

It moves from $20002.500\ \mathrm{cm^{-1}}$ at zero field towards $20000+A-A'=20001.5\ \mathrm{cm^{-1}}$, because the two Zeeman energies $-b$ cancel. Spin-orbit energies thus survive in the line position even when the spin projections are nearly pure. This limit belongs to the model. The omitted diamagnetic energy $e^2B^2\langle r^2\sin^2\theta\rangle/8m_e$ grows as $B^2$ and is larger for the more extended orbital. With hydrogenic $2p$ and $3d$ values $\langle r^2\rangle=30a_0^2$ and $126a_0^2$, it raises this line by about $0.0006\ \mathrm{cm^{-1}}$ at 5 T, $0.04\ \mathrm{cm^{-1}}$ at 40 T and $0.24\ \mathrm{cm^{-1}}$ at 100 T, so the position turns upward before it reaches the limit.

## The method for any $L$ and $S$

For each $M$, list $m_S$ in unit steps from $\max(-S,M-L)$ to $\min(S,M+L)$, with $m_L=M-m_S$. These limits keep both projections in range. The diagonal element is

$$h(m_S)=Am_Lm_S+\mu_BB(g_Lm_L+g_Sm_S).$$

The element between $m_S$ and $m_S+1$ comes from $\frac A2L_-S_+$:

$$t(m_S)=\frac A2\sqrt{S(S+1)-m_S(m_S+1)}\sqrt{L(L+1)-m_L(m_L-1)}.$$

Here $m_L$ belongs to $m_S$. Both roots are positive as long as both states exist. For $A\ne0$ the tridiagonal matrix therefore has no broken link, and each row gives the next component from the earlier ones. The proof given for $^3P$ applies unchanged: levels of equal $M$ do not cross. The first component of an eigenvector never vanishes, so choosing it positive also fixes a continuous sign.

Levels of different $M$ have no coupling in this model and may cross. The lowest $M=0$ and $M=-1$ levels of the example do so at 3.68 T. Sorting all levels together would exchange their labels. Within one block, sorting by energy gives the same labels as safe overlap tracking; the overlaps supply a check and do not require ordered output from the eigenvalue solver.

### Connecting the two limits

Substitute $m_L=M-m_S$ in the diagonal:

$$h(m_S)=g_L\mu_BBM+(AM+b)m_S-Am_S^2.$$

At high field $bm_S$ orders the levels, since $g_S>g_L$. At zero field $E_J$ orders them, with $J$ running from $\max(|L-S|,|M|)$ to $L+S$. For $A>0$, the lowest $J$ joins the lowest $m_S$, the next joins the next, and so on. For $A<0$ the zero-field order is inverted, so the highest $J$ joins the lowest $m_S$.

Two diagonal elements with $m_S\ne m_S'$ meet when

$$(m_S-m_S')[AM+b-A(m_S+m_S')]=0,$$

that is, at $b=A(m_S+m_S'-M)$, if this is not negative. With more than two states, this in general locates a gap minimum only approximately, as the example showed, and there need not be one: in the $M=0$ block of $^3F$ with $A>0$ the elements of $m_S=0$ and $m_S=1$ also meet at $b=A$, yet neither gap has a minimum at positive field.

For $S=1/2$ and $|M|<L+\frac12$ the block has two states. The diagonal difference is $AM+b$, and the coupling is

$$\frac A2\sqrt{L(L+1)-(M+\tfrac12)(M-\tfrac12)}
=\frac A2\sqrt{(L+\tfrac12)^2-M^2}.$$

The gap is the root of the squared difference plus four times the squared coupling:

$$\Delta=\sqrt{(AM+b)^2+A^2[(L+\tfrac12)^2-M^2]}.$$

If $AM\le0$, its minimum is $|A|\sqrt{(L+\frac12)^2-M^2}$ at $b=-AM$. If $AM>0$, the smallest gap for $B\ge0$ is at zero field.

### Tracking and strengths

1. Diagonalize each block at zero field and assign $J$ from $E_J$.
2. Find the least gap $g$. For a block with several states, advance by
$$\delta B=\frac{0.4g}{(g_S-g_L)\mu_B(m_S^{\max}-m_S^{\min})/2},$$
   shortening the last step to reach the target. A one-state block needs no matching.
3. Diagonalize again, pair states by largest squared overlap, and repeat.

On a finite field interval the gap is continuous and positive, so it has a positive minimum. The steps cannot shrink towards zero, and the procedure ends.

For a transition to a term $L'$ with the same $S$, let $q=M'-M$ be 0 or $\pm1$. The Wigner-Eckart theorem puts the orientation dependence into a Clebsch-Gordan coefficient:

$$\langle L',m_L+q|D_q|L,m_L\rangle=
R\,\frac{\langle L\,m_L;1\,q|L'\,m_L+q\rangle}{\sqrt{2L'+1}}.$$

If $c$ and $c'$ are the real lower and upper eigenvectors, the strength is

$$s=\left[\sum_{m_S}c'_{m_S}\,\langle L',M'-m_S|D_q|L,M-m_S\rangle\,c_{m_S}\right]^2.$$

A sum rule checks the result. Sum over every state of the upper term and all $q$. Completeness removes the upper eigenvectors, and spin conservation removes cross terms between different $m_S$:

$$\sum s=\sum_{m_S}c_{m_S}^2\sum_q|\langle L',m_L+q|D_q|L,m_L\rangle|^2=\frac{R^2}{2L+1}.$$

The inner sum is a rotational scalar, so it does not depend on $m_L$. Its value follows because the squared elements over all $m_L$ and $q$ total $R^2$: for each of the $2L'+1$ upper projections, the squared Clebsch-Gordan coefficients sum to one. In the example the total from $J=0$ at 5 T is $0.3333R^2$, as required. The field redistributes strength without changing this total.

These strengths are not yet observed intensities, which also depend on populations, frequency factors and the viewing geometry. Nor does adiabatic labelling predict what a rapidly changing field would do to an atom.

The one-term model requires spin-orbit and Zeeman energies small compared with the distance to other terms that spin-orbit coupling can mix in, and a diamagnetic energy below the accuracy sought. The linear Zeeman operator commutes with $\mathbf L^2$ and $\mathbf S^2$ and mixes no terms itself, but it can shift levels of different terms towards each other. Once such terms are included, the block need not be tridiagonal, and the no-crossing proof no longer applies. The step bound still works with $x$ taken as the norm of the new $D$, provided the gap stays open. The numerical check compares the blocks with the full product-space matrix and tests the tracking with shuffled eigenvectors.

## Table of computed values

```
muB = 0.466864 cm^-1/T; gL = 1; gS = 2.002319
A(3P) = 2.0 cm^-1; A(3D) = 0.5 cm^-1
term separation = 20000 cm^-1
M=0 blocks at 5 T, basis mS = -1, 0, 1:
3P diagonal (cm^-1): -4.33974 0.00000 0.33974
3P off-diagonal (cm^-1): 2.00000 2.00000
3P energies (cm^-1): -5.22697 -1.24054 2.46751
3P vector from J=0: 0.90454 -0.40127 0.14417
3P vector from J=1: 0.37146 0.57561 -0.72849
3P vector from J=2: 0.20934 0.71250 0.66972
3D diagonal (cm^-1): -2.83974 0.00000 1.83974
3D off-diagonal (cm^-1): 0.86603 0.86603
3D energies (cm^-1): -3.09461 -0.10993 2.20455
3D vector from J=1: 0.95814 -0.28199 0.04949
3D vector from J=2: 0.27846 0.87775 -0.38989
3D vector from J=3: 0.06650 0.38735 0.91953
dipole elements q=0, mS=-1,0,1 (R): 0.31623 0.36515 0.31623
amplitudes J=0 to J'=1,2,3 at 5 T (R): 0.31764 -0.06673 0.00419
total strength from J=0 at 5 T = 0.333333 R^2
Tracked M=0 levels; E of 3P J=0,1,2 in cm^-1;
w = mS weights -1,0,1 of 3P J=2; s = J=0 to J'=1,2,3 in R^2;
line = position of J=0 to J'=1 in cm^-1
0 T: E -4.0000 -2.0000 2.0000; w 0.1667 0.6667 0.1667
  s 0.111111 0.000000 0.000000; line 20002.5000
2 T: E -4.2634 -1.8100 2.0734; w 0.1018 0.6387 0.2595
  s 0.104488 0.004614 0.000004; line 20002.3553
5 T: E -5.2270 -1.2405 2.4675; w 0.0438 0.5077 0.4485
  s 0.100896 0.004453 0.000018; line 20002.1324
10 T: E -7.2625 -0.5742 3.8368; w 0.0090 0.2486 0.7424
  s 0.099802 0.002794 0.000007; line 20001.9400
20 T: E -11.7069 -0.1734 7.8803; w 0.0007 0.0636 0.9357
  s 0.099722 0.001256 0.000001; line 20001.7721
40 T: E -20.9102 -0.0451 16.9553; w 0.0000 0.0139 0.9861
  s 0.099873 0.000432 0.000000; line 20001.6533
high-field strength J=0 to J'=1 = 0.100000 R^2
largest J=0 to J'=2 strength = 0.005030 R^2
  at B = 2.95 T (grid step 0.05 T)
small-field strength ratio, 0.02 T to 0.01 T = 3.9994
high-field s*b^2: computed 0.20808, law 0.20833 R^2 cm^-2
3P diagonal elements mS=0,1 meet at 4.2740 T
3P least J=1,2 gap = 3.7078 cm^-1 at 4.897 T
3P M=0,-1 exact crossing: 3.6814 T, E = -4.7577 cm^-1
safe tracking of 3P M=0 to 40 T: 9 steps
  smallest squared overlap = 0.9032
one step 0 to 40 T, J=2 squared overlaps: 0.1091 0.6367 0.2542
```
